# Tapering an End-Fed Power Rail for Least End-Point Voltage Drop: a numerical check

```python
"""Result under test: a rail fed at one end with uniform load has the least
end-point drop at fixed metal area when width ~ sqrt(local current); the drop
is then 8/9 of that of a constant-width rail.
Symbols: u = 1 - x/L (local current / total current), g = width / mean width,
drops in reduced form are divided by rho*j*L^3/(t*A), with j the load current
per length, t the thickness, A the metal area.
Working units: um, mA, ohm, mV, uW."""
import numpy as np
from scipy.constants import mu_0
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded
from scipy.optimize import minimize, brentq

# Chosen round parameters, rough regime of an upper-level copper strap
length, thick, mean_width = 500.0, 1.0, 2.0       # um
rho = 0.02                                       # ohm um (= 2 uohm cm)
total_current, supply = 10.0, 800.0              # mA, mV
min_width = 0.4                                  # um
area = length * mean_width
unit_drop = rho * total_current * length**2 / (thick * area)

# ---------- numerical minimizer, not given the square-root law ----------
def best_widths(current, floor):
    n = len(current)
    res = minimize(lambda g: np.sum(current / g), np.ones(n),
                   jac=lambda g: -current / g**2, method="SLSQP",
                   bounds=[(floor, None)] * n,
                   constraints={"type": "eq", "fun": lambda g: g.sum() - n,
                                "jac": lambda g: np.ones(n)},
                   options={"ftol": 1e-13, "maxiter": 1000})
    assert abs(res.x.mean() - 1) < 1e-8
    return res.x, np.mean(current / res.x)

def stepped_drop(n):
    return np.mean(np.sqrt((np.arange(n) + 0.5) / n))**2

u40 = (np.arange(40) + 0.5) / 40
g_num, drop_num = best_widths(u40, 0.02)
assert np.max(np.abs(g_num - 1.5 * np.sqrt(u40))) < 1e-2
assert abs(drop_num - stepped_drop(40)) < 1e-5
# 40 pieces differ from the continuous taper by about 6e-4 in the ratio
assert abs(drop_num / 0.5 - 8 / 9) < 1e-3
for pieces in (2, 4):
    up = (np.arange(pieces) + 0.5) / pieces
    assert abs(best_widths(up, 0.02)[1] - stepped_drop(pieces)) < 1e-6
other = 0.3 + u40**2
g_other, _ = best_widths(other, 0.02)
assert np.max(np.abs(g_other - np.sqrt(other) / np.mean(np.sqrt(other)))) < 1e-2

# ---------- minimum width ----------
def floor_solution(m):
    r = brentq(lambda z: 3 * z - m * (2 + z**3), 0, 1)
    q = r**3
    return r, 3 / (2 + q), (2 + q) * (4 - q) / 9

r7, c7, ratio7 = floor_solution(0.7)
g7, drop7 = best_widths(u40, 0.7)
assert np.max(np.abs(g7 - np.maximum(0.7, c7 * np.sqrt(u40)))) < 1e-2
assert abs(drop7 / 0.5 - ratio7) < 1e-3

# ---------- excess identity and power-law widths by quadrature ----------
def trial(u):
    return 1 + 0.5 * np.cos(2 * np.pi * u) + 0.3 * np.sin(2 * np.pi * u)
excess = quad(lambda u: u / trial(u), 0, 1)[0] - 4 / 9
square = quad(lambda u: (trial(u) - 1.5 * np.sqrt(u))**2 / trial(u), 0, 1)[0]
assert abs(excess - square / 1.5**2) < 1e-7
for p in (0.0, 0.25, 0.5, 0.8, 1.0):
    norm = quad(lambda u: u**p, 0, 1)[0]
    value = quad(lambda u: norm * u**(1 - p), 0, 1)[0]
    assert abs(value - 1 / ((1 + p) * (2 - p))) < 1e-7

# ---------- Kirchhoff solution of a resistor ladder ----------
cells = 2000
dx = length / cells
u_mid = 1 - (np.arange(cells) + 0.5) / cells
u_node = 1 - np.arange(1, cells + 1) / cells
smooth_load = np.full(cells, total_current / cells)
smooth_load[-1] /= 2     # the other half cell load sits on the feed node

def ladder(width, load=smooth_load, follows_voltage=False):
    cond = thick * width / (rho * dx)
    band = np.zeros((3, cells))
    band[1] = cond
    band[1, :-1] += cond[1:]
    band[0, 1:] = -cond[1:]
    band[2, :-1] = -cond[1:]
    if follows_voltage:
        band[1] += load / supply
    drop = solve_banded((1, 1), band, load)
    link_current = cond * np.diff(np.concatenate(([0.0], drop)))
    return drop, np.sum(link_current**2 / cond), link_current

w_const = np.full(cells, mean_width)
w_ideal = 1.5 * mean_width * np.sqrt(u_mid)
r0, c0, ratio0 = floor_solution(min_width / mean_width)
w_floor = np.maximum(min_width, c0 * mean_width * np.sqrt(u_mid))
d_const, loss_const, i_const = ladder(w_const)
d_ideal, loss_ideal, i_ideal = ladder(w_ideal)
d_floor, loss_floor, i_floor = ladder(w_floor)
v_const, v_ideal = unit_drop / 2, unit_drop * 4 / 9
v_floor = ratio0 * v_const
assert np.max(np.abs(d_const - unit_drop * (1 - u_node**2) / 2)) < 1e-4
assert np.max(np.abs(d_ideal - v_ideal * (1 - u_node**1.5))) < 1e-3
assert np.all(d_ideal < d_const)
assert abs(d_ideal[-1] / d_const[-1] - 8 / 9) < 1e-5
assert abs(d_floor[-1] - v_floor) < 1e-3
assert abs(w_floor.mean() / mean_width - 1) < 1e-5
assert abs(loss_ideal / loss_const - 4 / 5) < 1e-5
assert abs(ladder(w_ideal * 8 / 9)[0][-1] - v_const) < 1e-3
peak_const = np.max(i_const / (w_const * thick)) * 0.1     # MA/cm2
peak_ideal = np.max(i_ideal / (w_ideal * thick)) * 0.1
peak_floor = np.max(i_floor / (w_floor * thick)) * 0.1
assert abs(peak_ideal / peak_const - 2 / 3) < 1e-3

# ---------- neglected effects ----------
free_path, liner = 0.040, 0.003                  # um, rough
def effective(width):                            # diffuse side walls + liner
    core = width - 2 * liner
    return core / (1 + 3 * free_path / (8 * core))
size_const = ladder(effective(w_const))[0][-1]
size_floor = ladder(effective(w_floor))[0][-1]

follow_const = ladder(w_const, follows_voltage=True)[0][-1]
follow_floor = ladder(w_floor, follows_voltage=True)[0][-1]
closed = supply * (1 - 1 / np.cosh(np.sqrt(unit_drop / supply)))
assert abs(follow_const - closed) < 1e-3

taps = 50
tap_load = np.zeros(cells)
tap_load[cells // taps - 1::cells // taps] = total_current / taps
tap_const = ladder(w_const, tap_load)[0][-1]
tap_floor = ladder(w_floor, tap_load)[0][-1]
assert abs(tap_const - v_const * (1 + 1 / taps)) < 1e-3

temp_coeff, hot_step = 0.0039, 75.0              # 1/K rough, 25 to 100 C
hot = 1 + temp_coeff * hot_step
oxide, heat_cond = 5e-6, 1.0                     # m, W/(m K), rough
def peak_heating(density):                       # density in MA/cm2
    return (density * 1e10)**2 * rho * 1e-6 * thick * 1e-6 * oxide / heat_cond
heat_const, heat_floor = peak_heating(peak_const), peak_heating(peak_floor)

slope = c0 * mean_width / (2 * length * r0)      # steepest |dw/dx|
half_angle = np.arctan(slope / 2)
wedge = np.tan(half_angle) / half_angle - 1

spacing, ramp = 10.0, 1e-9                       # um to return rail, s
log_size = dblquad(lambda b, a: 2 * (1 - a) * (1 - b)
                   * np.log((mean_width * a)**2 + (thick * b)**2),
                   0, 1, 0, 1)[0]
assert abs(log_size - (np.log(mean_width + thick) - 1.5)) < 0.01
loop_L = mu_0 * length * 1e-6 / np.pi * (np.log(spacing) - log_size)
induct = 0.5 * loop_L * total_current * 1e-3 / ramp * 1e3

# ---------- output ----------
def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())

show("Length", length, "um", 0)
show("Thickness", thick, "um", 1)
show("Mean width", mean_width, "um", 1)
show("Metal area", area, "um2", 0)
show("Resistivity", rho * 100, "uohm cm", 1)
show("Total current", total_current, "mA", 1)
show("Load per length", 1000 * total_current / length, "uA/um", 1)
show("Supply", supply / 1000, "V", 1)
show("Minimum width", min_width, "um", 1)
show("Drop, constant width", v_const, "mV")
show("Drop, ideal taper", v_ideal, "mV")
show("Ladder drop, ideal taper", d_ideal[-1], "mV")
show("Ladder ratio taper/constant", d_ideal[-1] / d_const[-1], "", 5)
show("Minimizer ratio, 40 pieces", drop_num / 0.5, "", 5)
show("Constant-width drop / supply", 100 * v_const / supply, "%", 2)
show("Ideal width at feed", 1.5 * mean_width, "um", 2)
show("Ideal width at midpoint", 1.5 * mean_width * np.sqrt(0.5), "um", 2)
show("Metal for constant-width drop", area * 8 / 9, "um2", 1)
show("Peak density, constant", peak_const, "MA/cm2")
show("Peak density, ideal", peak_ideal, "MA/cm2")
show("Heat loss, constant", loss_const, "uW", 1)
show("Heat loss, ideal", loss_ideal, "uW", 1)
show("Ratio, two widths (equal lengths)", 2 * stepped_drop(2), "", 4)
show("Ratio, four widths (equal lengths)", 2 * stepped_drop(4), "", 4)
show("Floor rail: r", r0, "", 4)
show("Floor rail: q", r0**3, "", 5)
show("Floor rail: feed width", c0 * mean_width, "um", 4)
show("Floor rail: length at minimum", length * r0**2, "um", 2)
show("Floor rail: drop", v_floor, "mV")
show("Floor rail: ratio", ratio0, "", 5)
show("Test floor 0.7: formula ratio", ratio7, "", 4)
show("Test floor 0.7: minimizer ratio", drop7 / 0.5, "", 4)
show("Mean free path (rough)", free_path * 1000, "nm", 0)
show("Liner per side (rough)", liner * 1000, "nm", 0)
show("Walls+liner: constant drop", size_const, "mV")
show("Walls+liner: floor drop", size_floor, "mV")
show("Walls+liner: ratio", size_floor / size_const, "", 5)
show("Voltage-following: constant drop", follow_const, "mV")
show("Voltage-following: floor drop", follow_floor, "mV")
show("Voltage-following: ratio", follow_floor / follow_const, "", 5)
show("50 taps: constant drop", tap_const, "mV")
show("50 taps: floor drop", tap_floor, "mV")
show("50 taps: ratio", tap_floor / tap_const, "", 5)
show("Temperature coefficient (rough)", temp_coeff, "1/K", 4)
show("100 C: resistivity factor", hot, "", 4)
show("100 C: constant drop", hot * v_const, "mV", 2)
show("100 C: floor drop", hot * v_floor, "mV", 2)
show("Oxide below rail (rough)", oxide * 1e6, "um", 0)
show("Oxide conductivity (rough)", heat_cond, "W/(m K)", 1)
show("Peak self-heating (upper bound, no sideways spreading), constant", heat_const, "K", 2)
show("Peak self-heating (upper bound, no sideways spreading), floor", heat_floor, "K", 2)
show("Steepest width slope", slope, "", 4)
show("Local wedge resistance excess at steepest point (symmetric taper)", wedge * 1e6, "ppm", 1)
show("Return-rail spacing", spacing, "um", 0)
show("Current ramp time", ramp * 1e9, "ns", 0)
show("Loop inductance", loop_L * 1e9, "nH")
show("Inductive loop drop", induct, "mV", 2)
print("verified")
```

It prints:

```
Length: 500 um
Thickness: 1.0 um
Mean width: 2.0 um
Metal area: 1000 um2
Resistivity: 2.0 uohm cm
Total current: 10.0 mA
Load per length: 20.0 uA/um
Supply: 0.8 V
Minimum width: 0.4 um
Drop, constant width: 25.000 mV
Drop, ideal taper: 22.222 mV
Ladder drop, ideal taper: 22.222 mV
Ladder ratio taper/constant: 0.88889
Minimizer ratio, 40 pieces: 0.88950
Constant-width drop / supply: 3.12 %
Ideal width at feed: 3.00 um
Ideal width at midpoint: 2.12 um
Metal for constant-width drop: 888.9 um2
Peak density, constant: 0.500 MA/cm2
Peak density, ideal: 0.333 MA/cm2
Heat loss, constant: 166.7 uW
Heat loss, ideal: 133.3 uW
Ratio, two widths (equal lengths): 0.9330
Ratio, four widths (equal lengths): 0.9058
Floor rail: r: 0.1335
Floor rail: q: 0.00238
Floor rail: feed width: 2.9964 um
Floor rail: length at minimum: 8.91 um
Floor rail: drop: 22.235 mV
Floor rail: ratio: 0.88942
Test floor 0.7: formula ratio: 0.9142
Test floor 0.7: minimizer ratio: 0.9142
Mean free path (rough): 40 nm
Liner per side (rough): 3 nm
Walls+liner: constant drop: 25.264 mV
Walls+liner: floor drop: 22.469 mV
Walls+liner: ratio: 0.88936
Voltage-following: constant drop: 24.365 mV
Voltage-following: floor drop: 21.751 mV
Voltage-following: ratio: 0.89272
50 taps: constant drop: 25.500 mV
50 taps: floor drop: 22.865 mV
50 taps: ratio: 0.89667
Temperature coefficient (rough): 0.0039 1/K
100 C: resistivity factor: 1.2925
100 C: constant drop: 32.31 mV
100 C: floor drop: 28.74 mV
Oxide below rail (rough): 5 um
Oxide conductivity (rough): 1.0 W/(m K)
Peak self-heating (upper bound, no sideways spreading), constant: 2.50 K
Peak self-heating (upper bound, no sideways spreading), floor: 1.11 K
Steepest width slope: 0.0224
Local wedge resistance excess at steepest point (symmetric taper): 42.0 ppm
Return-rail spacing: 10 um
Current ramp time: 1 ns
Loop inductance: 0.540 nH
Inductive loop drop: 2.70 mV
verified
```
